# Direct ring amplitudes describe quasibosons, not a fermionic wave function: a program that tests the result

```python
# Result under test: direct ring amplitudes T, the solution of
#     K + A T + T A + T K T = 0,   A = D + K,
# describe a quasiboson ground state. They are not antisymmetric, and their
# exclusion-violating diagonal elements are strictly negative wherever the
# diagonal of K is positive; for spin-flip pairs both are zero. Inserted in a
# fermionic exponential only T[ia,jb] - T[ib,ja] survives, and the projected
# energy is direct RPA + SOSEX instead of direct RPA.
# D: orbital-energy gaps; K: Coulomb integrals (ia|jb), not antisymmetrized;
# i,j: occupied and a,b: virtual spin orbitals. Energies in hartree.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, fci

EV = physical_constants["Hartree energy in eV"][0]


def coulomb_integrals(mol, coeff, spin):
    """Spin-orbital integrals (pq|rs)."""
    ao = mol.intor("int2e", aosym="s1")
    g = np.einsum("uvwx,up,vq,wr,xs->pqrs", ao, coeff, coeff, coeff, coeff,
                  optimize=True)
    same = (spin[:, None] == spin[None, :]).astype(float)
    return g * same[:, :, None, None] * same[None, None, :, :]


def gaps_and_kernel(eps, g, nocc):
    gaps = (eps[None, nocc:] - eps[:nocc, None]).ravel()
    n = gaps.size
    return gaps, g[:nocc, nocc:, :nocc, nocc:].reshape(n, n)


def solve_riccati(gaps, K):
    """Fixed-point iteration of the ring equation."""
    T = np.zeros_like(K)
    denominator = gaps[:, None] + gaps[None, :]
    for _ in range(2000):
        new = -(K + K @ T + T @ K + T @ K @ T) / denominator
        change = np.abs(new - T).max()
        T = new
        if change < 1e-14:
            break
    assert change < 1e-12
    return T


def normal_modes(gaps, K):
    """Positive frequencies and Y X^-1 from the non-symmetric RPA matrix."""
    A = np.diag(gaps) + K
    n = gaps.size
    w, v = np.linalg.eig(np.block([[A, K], [-K, -A]]))
    keep = w.real > 0
    assert keep.sum() == n and np.abs(w.imag).max() < 1e-8
    T = v[n:, keep] @ np.linalg.inv(v[:n, keep])
    assert np.abs(T.imag).max() < 1e-8
    return w.real[keep], T.real


def act(det, ops):
    """Apply a string of (orbital, create) operators, rightmost first."""
    sign = 1
    for orb, create in reversed(ops):
        if (det >> orb) & 1 == create:
            return 0, det
        if bin(det & ((1 << orb) - 1)).count("1") % 2:
            sign = -sign
        det ^= 1 << orb
    return sign, det


def apply_doubles(T4, state):
    """(1/2) sum T[i,a,j,b] a+ i b+ j acting on a dictionary state."""
    nocc = T4.shape[0]
    out = {}
    for i, a, j, b in np.argwhere(np.abs(T4) > 1e-14).tolist():
        ops = [(a + nocc, 1), (i, 0), (b + nocc, 1), (j, 0)]
        for det, c in state.items():
            s, new = act(det, ops)
            if s:
                out[new] = out.get(new, 0.0) + 0.5 * s * c * T4[i, a, j, b]
    return out


def apply_hamiltonian(h, g, state):
    n = h.shape[0]
    pairs = {(q, s): np.argwhere(np.abs(g[:, q, :, s]) > 1e-13).tolist()
             for q in range(n) for s in range(n)}
    out = {}
    for det, c in state.items():
        occ = [q for q in range(n) if (det >> q) & 1]
        for q in occ:
            for p in range(n):
                if abs(h[p, q]) > 1e-13:
                    sg, new = act(det, [(p, 1), (q, 0)])
                    if sg:
                        out[new] = out.get(new, 0.0) + sg * c * h[p, q]
            for s in occ:
                if s == q:
                    continue
                for p, r in pairs[q, s]:
                    sg, new = act(det, [(p, 1), (r, 1), (s, 0), (q, 0)])
                    if sg:
                        out[new] = (out.get(new, 0.0)
                                    + 0.5 * sg * c * g[p, q, r, s])
    return out


def dot(u, v):
    return sum(c * v.get(det, 0.0) for det, c in u.items())


def add(u, v, factor=1.0):
    out = dict(u)
    for det, c in v.items():
        out[det] = out.get(det, 0.0) + factor * c
    return out


# ---- Sign theorem on random models with positive gaps and positive kernel
rng = np.random.default_rng(7)
largest_diagonal = -np.inf
n_models = 200
for _ in range(n_models):
    n = int(rng.integers(2, 7))
    gaps = rng.uniform(0.2, 3.0, n)
    root = rng.normal(size=(n, n))
    K = root @ root.T * rng.uniform(0.05, 2.0)
    _, T = normal_modes(gaps, K)
    assert np.abs(T - T.T).max() < 1e-7
    ev = np.linalg.eigvalsh((T + T.T) / 2)
    assert ev.max() < 1e-8 and ev.min() > -1
    largest_diagonal = max(largest_diagonal, np.diag(T).max())
assert largest_diagonal < 0

# ---- Hydrogen atom: one electron, only exclusion-violating amplitudes
atom = gto.M(atom="H 0 0 0", basis="6-311g", spin=1, verbose=0)
hcore = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
overlap = atom.intor("int1e_ovlp")
e_bare, c_bare = eigh(hcore, overlap)
density = np.outer(c_bare[:, 0], c_bare[:, 0])
ao = atom.intor("int2e", aosym="s1")
fock = (hcore + np.einsum("uvwx,wx->uv", ao, density)
        - np.einsum("uwvx,wx->uv", ao, density))
eps_H, C_H = eigh(fock, overlap)
assert abs(eps_H[0] - e_bare[0]) < 1e-10
g_H = coulomb_integrals(atom, C_H, np.zeros(len(eps_H), int))
gap_H, K_H = gaps_and_kernel(eps_H, g_H, 1)
T_H = solve_riccati(gap_H, K_H)
E_H = 0.5 * np.sum(K_H * T_H)
assert gap_H.size == 2 and E_H < 0
assert apply_doubles(T_H.reshape(1, 2, 1, 2), {1: 1.0}) == {}

# Direct diagonalization of the two-mode boson Hamiltonian
levels = 18
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
b = [np.kron(lower, np.eye(levels)), np.kron(np.eye(levels), lower)]
A_H = np.diag(gap_H) + K_H
H_boson = np.zeros((levels**2, levels**2))
for m in range(2):
    for k in range(2):
        pair = b[m] @ b[k]
        H_boson += A_H[m, k] * b[m].T @ b[k]
        H_boson += 0.5 * K_H[m, k] * (pair + pair.T)
w_boson, v_boson = np.linalg.eigh(H_boson)
ground = v_boson[:, 0].reshape(levels, levels)
T_boson = np.array([[np.sqrt(2) * ground[2, 0], ground[1, 1]],
                    [ground[1, 1], np.sqrt(2) * ground[0, 2]]]) / ground[0, 0]
vacuum_weight = ground[0, 0]**2
assert abs(w_boson[0] - E_H) < 1e-9
assert np.abs(T_boson - T_H).max() < 1e-8
assert abs(vacuum_weight
           - np.sqrt(np.linalg.det(np.eye(2) - T_H @ T_H))) < 1e-8

# ---- LiH: four electrons in twelve spin orbitals
distance = 1.6
mol = gto.M(atom=f"Li 0 0 0; H 0 0 {distance}", basis="sto-3g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.kernel()
assert mf.converged
n_sp, n_pair = mf.mo_coeff.shape[1], mol.nelectron // 2
order = (list(range(n_pair)) + list(range(n_sp, n_sp + n_pair))
         + list(range(n_pair, n_sp)) + list(range(n_sp + n_pair, 2 * n_sp)))
C = np.hstack([mf.mo_coeff, mf.mo_coeff])[:, order]
eps = np.concatenate([mf.mo_energy, mf.mo_energy])[order]
spin = np.repeat([0, 1], n_sp)[order]
nocc, nvir = 2 * n_pair, 2 * (n_sp - n_pair)
g = coulomb_integrals(mol, C, spin)
h = (C.T @ mf.get_hcore() @ C) * (spin[:, None] == spin[None, :])
gaps, K = gaps_and_kernel(eps, g, nocc)
T = solve_riccati(gaps, K)
omega, T_modes = normal_modes(gaps, K)
assert np.abs(T - T_modes).max() < 1e-7
E_direct = 0.5 * np.sum(K * T)
E_modes = 0.5 * (omega.sum() - gaps.sum() - np.trace(K))
assert abs(E_direct - E_modes) < 1e-8

# Closed expression for T through a matrix square root
rd = np.sqrt(gaps)
m_val, m_vec = np.linalg.eigh(rd[:, None] * (np.diag(gaps) + 2 * K) * rd)
W = (m_vec * np.sqrt(m_val)) @ m_vec.T / rd[:, None] / rd[None, :]
one = np.eye(gaps.size)
assert np.abs((one - W) @ np.linalg.inv(one + W) - T).max() < 1e-9
eig_T = np.linalg.eigvalsh(T)
assert eig_T.max() < 1e-10 and eig_T.min() > -1
positive = np.diag(K) > 1e-10
assert np.all(np.diag(T)[positive] < 0)

# Symmetry of the array and what a fermionic operator keeps of it
shape = (nocc, nvir, nocc, nvir)
T4, K4 = T.reshape(shape), K.reshape(shape)
swap = (0, 3, 2, 1)
anti = T4 - T4.transpose(swap)
assert np.abs(T - T.T).max() < 1e-11
same_spin = ((spin[:nocc, None, None, None] == spin[None, None, :nocc, None])
             & np.ones(shape, bool))
asymmetry = np.abs((T4 + T4.transpose(swap))[same_spin]).max()
assert asymmetry > 1e-3
reference = (1 << nocc) - 1
phi = {reference: 1.0}
doubles = apply_doubles(T4, phi)
for i in range(nocc):
    for j in range(i):
        for a in range(nvir):
            for c in range(a):
                s, det = act(reference, [(a + nocc, 1), (i, 0),
                                         (c + nocc, 1), (j, 0)])
                assert abs(s * doubles.get(det, 0.0)
                           - anti[i, a, j, c]) < 1e-11
lost = apply_doubles(0.5 * (T4 + T4.transpose(swap)), phi)
assert max([abs(x) for x in lost.values()] + [0.0]) < 1e-12

# Energies belonging to the fermionic state
H_phi = apply_hamiltonian(h, g, phi)
assert abs(H_phi[reference] + mol.energy_nuc() - mf.e_tot) < 1e-8
E_projected = dot(H_phi, doubles)
E_exchange = -0.5 * np.sum(K4.transpose(swap) * T4)
assert abs(E_projected - E_direct - E_exchange) < 1e-9
assert abs(E_projected - E_direct) > 1e-4

io, iv = np.arange(nocc), np.arange(nvir)
forbidden = ((io[:, None, None, None] == io[None, None, :, None])
             | (iv[None, :, None, None] == iv[None, None, None, :]))
E_forbidden = 0.5 * np.sum((K4 * T4)[forbidden & np.ones(shape, bool)])
T_clean = np.where(forbidden, 0.0, T4)
assert abs(dot(H_phi, apply_doubles(T_clean, phi)) - E_projected) < 1e-10
assert abs(0.5 * np.sum(K4 * T_clean) - E_direct) > 1e-4

psi = add(add(phi, doubles), apply_doubles(T4, doubles), 0.5)
norm = dot(psi, psi)
E_mean = (dot(psi, apply_hamiltonian(h, g, psi)) / norm
          + mol.energy_nuc() - mf.e_tot)
E_fci = fci.FCI(mf).kernel()[0] - mf.e_tot
assert E_mean > E_fci - 1e-8

# Representative amplitudes: highest occupied orbital, sigma virtuals
hi, lo, top = n_pair - 1, 0, n_sp - n_pair - 1
T_same = T4[hi, lo, hi, lo]
T_opp = T4[hi, lo, hi + n_pair, lo + n_sp - n_pair]
assert abs(T_same - T_opp) < 1e-10

print("Random models tested for the sign theorem:", n_models)
print(f"Largest diagonal amplitude found in them: {largest_diagonal:.3e}")
print("HYDROGEN ATOM, 6-311G, two boson modes")
print(f"Exact one-electron energy in basis: {eps_H[0]:.6f} hartree")
print(f"Gaps D1, D2: {gap_H[0]:.6f}, {gap_H[1]:.6f} hartree")
print(f"K11, K22: {K_H[0, 0]:.6f}, {K_H[1, 1]:.6f} hartree")
print(f"|K12|: {abs(K_H[0, 1]):.6f} hartree")
print(f"T11, T22 (ring equation): {T_H[0, 0]:.6f}, {T_H[1, 1]:.6f}")
print(f"T11, T22 (boson state): {T_boson[0, 0]:.6f}, {T_boson[1, 1]:.6f}")
print(f"|T12| (ring equation): {abs(T_H[0, 1]):.6f}")
print(f"Boson vacuum weight: {vacuum_weight:.6f}")
print(f"Direct RPA correlation: {E_H:.6f} hartree = {E_H * EV:.4f} eV")
print(f"Boson ground energy: {w_boson[0]:.6f} hartree")
print(f"Direct RPA total energy: {eps_H[0] + E_H:.6f} hartree")
print(f"LiH, STO-3G, distance {distance:.1f} angstrom")
print(f"Occupied, virtual spin orbitals: {nocc}, {nvir}")
print(f"Hartree-Fock energy: {mf.e_tot:.6f} hartree")
print("Orbitals: i = highest occupied, k = lowest occupied,")
print("          a = lowest virtual, b = highest virtual")
print(f"Forbidden same-spin T[ia,ia]: {T_same:.6f}")
print(f"Opposite-spin T[ia,i'a']: {T_opp:.6f}")
print(f"Forbidden same-spin |T[ia,ib]|: {abs(T4[hi, lo, hi, top]):.6f}")
phase = np.sign(T4[0, lo, hi, top])
print("Allowed same-spin elements, common sign making the first positive:")
print(f"  T[ka,ib]: {phase * T4[0, lo, hi, top]:.6f}")
print(f"  T[kb,ia]: {phase * T4[0, top, hi, lo]:.6f}")
print(f"  T[ka,ib]-T[kb,ia]: {phase * anti[0, lo, hi, top]:.6f}")
print(f"Largest same-spin |T[ia,jb]+T[ib,ja]|: {asymmetry:.6f}")
print(f"Smallest eigenvalue of T: {eig_T.min():.6f}")
print("Correlation energies relative to Hartree-Fock:")
print(f"  direct RPA: {E_direct:.6f} hartree = {E_direct * EV:.4f} eV")
print(f"  direct RPA from frequencies: {E_modes:.6f} hartree")
print(f"  part from forbidden elements: {E_forbidden:.6f} hartree")
print(f"  SOSEX term: {E_exchange:.6f} hartree")
print(f"  projected, fermionic state: {E_projected:.6f} hartree"
      f" = {E_projected * EV:.4f} eV")
print(f"  expectation value, fermionic state: {E_mean:.6f} hartree")
print(f"  full configuration interaction: {E_fci:.6f} hartree")
print(f"Squared norm of fermionic exponential: {norm:.6f}")
print("success")
```

Printed output:

```
Random models tested for the sign theorem: 200
Largest diagonal amplitude found in them: -3.927e-04
HYDROGEN ATOM, 6-311G, two boson modes
Exact one-electron energy in basis: -0.499810 hartree
Gaps D1, D2: 0.848714, 2.969764 hartree
K11, K22: 0.081344, 0.124636 hartree
|K12|: 0.071093 hartree
T11, T22 (ring equation): -0.042613, -0.019776
T11, T22 (boson state): -0.042613, -0.019776
|T12| (ring equation): 0.016607
Boson vacuum weight: 0.998620
Direct RPA correlation: -0.004146 hartree = -0.1128 eV
Boson ground energy: -0.004146 hartree
Direct RPA total energy: -0.503956 hartree
LiH, STO-3G, distance 1.6 angstrom
Occupied, virtual spin orbitals: 4, 8
Hartree-Fock energy: -7.861865 hartree
Orbitals: i = highest occupied, k = lowest occupied,
          a = lowest virtual, b = highest virtual
Forbidden same-spin T[ia,ia]: -0.013462
Opposite-spin T[ia,i'a']: -0.013462
Forbidden same-spin |T[ia,ib]|: 0.020740
Allowed same-spin elements, common sign making the first positive:
  T[ka,ib]: 0.000143
  T[kb,ia]: 0.000499
  T[ka,ib]-T[kb,ia]: -0.000356
Largest same-spin |T[ia,jb]+T[ib,ja]|: 0.113811
Smallest eigenvalue of T: -0.130434
Correlation energies relative to Hartree-Fock:
  direct RPA: -0.019976 hartree = -0.5436 eV
  direct RPA from frequencies: -0.019976 hartree
  part from forbidden elements: -0.009986 hartree
  SOSEX term: 0.009987 hartree
  projected, fermionic state: -0.009989 hartree = -0.2718 eV
  expectation value, fermionic state: -0.014767 hartree
  full configuration interaction: -0.020460 hartree
Squared norm of fermionic exponential: 1.005445
success
```
